Dear colleague,

The free c face of an undoped, poled ferroelectric carries bound charge that the crystal can screen with its own electrons and holes. The band bending this requires follows from one integral of Poisson's equation, which I derive here step by step and then evaluate for a BaTiO3 slab.

1. PREMISES AND CONVENTIONS

The crystal is a slab, 0 < x < L, unbounded and uniform in its plane, with vacuum on both sides. It is a single domain with its polarisation P along +x, so at x = 0 the polarisation points into the crystal. I use SI units; e > 0 is the elementary charge, k Boltzmann's constant and T the temperature.

The slab is neutral as a whole, no external field is applied, and its faces carry no adsorbed charge and no charged surface states. There are no dopants or charged defects. Electrons and holes are in equilibrium with one common Fermi level.

The dielectric response is local, without gradient energy or a special surface energy for P:

E = −aP + bP³, D = P + ε_b E, with a > 0, b > 0 and a ε_b < 1. (1)

Here ε_b is the background permittivity, including the factor ε0. In the interior, E = 0 gives the spontaneous polarisation Ps = √(a/b). The energy density belonging to E is

f(P) = −aP²/2 + bP⁴/4, with E = df/dP and f(Ps) = −a²/(4b).

I write W = a²/(4b) = aPs²/4 for the depth of this well below the state P = 0.

The bands are parabolic, with gap Eg and the same effective density of states N for the conduction and the valence band. They shift rigidly by −eφ in the electrostatic potential φ. I set φ = 0 where the Fermi level lies at midgap.

2. THE CONDITION AT THE FREE FACE

Gauss's law in one dimension is dD/dx = ρ, where ρ is the density of free charge. Integrated across the whole neutral slab, it gives the same D on both outer sides. Since no field is applied, this common value is zero. No sheet of free charge sits on the face itself, so D is continuous there and

D(0) = 0.

Equation (1) turns this into a condition on P. Inserting E into D gives

D = (1 − a ε_b)P + b ε_b P³.

With a ε_b < 1 both coefficients are positive, so D increases with P and vanishes at P = 0 alone. Hence P = 0 and E = 0 at the face. The polarisation grows from zero to its interior value inside the screening layer.

3. THE CARRIERS

Let u = eφ/kT and g = Eg/(2kT). The Fermi–Dirac integrals are normalised as

F_j(η) = [1/Γ(j+1)] ∫₀^∞ t^j dt / (1 + exp(t − η)), so that dF_j/dη = F_{j−1}.

The conduction band edge lies at Eg/2 − eφ above the Fermi level and the valence band edge at Eg/2 + eφ below it. The electron density n and the hole density p are therefore

n = N F_{1/2}(u − g), p = N F_{1/2}(−u − g), ρ = e(p − n). (2)

The charge density is odd in φ, positive for φ < 0, and decreases as φ rises.

Define the function

Π(u) = NkT [F_{3/2}(u − g) + F_{3/2}(−u − g)],

which is the sum of the pressures of the two carrier gases. Its derivative is

dΠ/du = NkT [F_{1/2}(u − g) − F_{1/2}(−u − g)] = −(kT/e) ρ.

Since dφ = (kT/e) du, this says

ρ dφ = −dΠ. (3)

Π is even in u and increases with |u|. It is also convex, because its second derivative contains F_{−1/2}, which is positive.

4. THE FIRST INTEGRAL

Multiply dD/dx = ρ by E = −dφ/dx:

E dD/dx = −ρ dφ/dx, hence E dD = −ρ dφ = dΠ. (4)

The left side is also a total differential. From (1), dD = dP + ε_b dE, so

E dD = E dP + ε_b E dE = d[f(P) + ε_b E²/2].

Consequently

f(P) + ε_b E²/2 − Π(u) = constant throughout the slab. (5)

At the face P = 0 and E = 0, so the constant is −Π(u_s), where u_s = eφ_s/kT belongs to the surface potential φ_s.

5. THE BAND BENDING OF A THICK CRYSTAL

Suppose first that the slab is thick enough for its interior to reach P = Ps, E = 0 and φ = 0. Equation (5) evaluated there reads −W − Π(0) = −Π(u_s), or

W = a²/(4b) = Π(u_s) − Π(0). (6)

The energy density gained by polarising the crystal equals the excess carrier pressure at the face. The background permittivity has dropped out, because E vanishes at both ends of the integration.

The sign of φ_s follows from the path. Between the face and the interior 0 < P < Ps, and (1) gives E < 0. Then dφ/dx > 0, so φ rises from φ_s < 0 to zero. Along the way ρ > 0: holes accumulate at this face, and the bands bend upwards towards it by e|φ_s|.

Such a profile can be constructed. For an intermediate D, (5) gives

f(P) + ε_b E²/2 + W = Π(u) − Π(0).

As D increases from zero to Ps, the left side falls steadily from W to zero, since its derivative with respect to D is E < 0. The right side then fixes one value of |u| for each D, and x = ∫ dD/ρ gives the position.

The net screening charge per area is

∫ρ dx = D(interior) − D(0) = Ps,

so the excess of holes over electrons is Ps/e per unit area. At the opposite face the polarisation points outwards. Replacing x by L − x and φ by −φ leaves E and D unchanged in form and maps the equations onto themselves, because ρ is odd in φ. That face therefore accumulates electrons with the same sheet density, and its bands bend downwards by the same amount. I use this symmetric solution throughout.

6. DILUTE CARRIERS

If the carriers are dilute everywhere, F_j(η) may be replaced by exp(η). With the intrinsic density n_i = N exp(−g), equation (2) becomes ρ = −2e n_i sinh u, and Π becomes 2n_i kT cosh u. Equation (6) then reads

a²/(4b) = 2n_i kT [cosh(eφ_s/kT) − 1]. (7)

With cosh y − 1 = 2 sinh²(y/2), this has the closed solution

e|φ_s| = 2kT arsinh √(W/(4n_i kT)). (8)

The condition for diluteness at the face is W ≪ NkT. In that case (6) makes F_{3/2} small there, which places the Fermi level many kT inside the gap.

When in addition W ≫ n_i kT, one exponential dominates the hyperbolic cosine, and

e|φ_s| = kT ln[W/(n_i kT)] = Eg/2 + kT ln[W/(NkT)]. (9)

The half gap comes from n_i. The logarithm is negative under the condition W ≪ NkT, so in this regime the bending stays below Eg/2.

7. DENSE CARRIERS

For larger W, equation (6) must keep Fermi–Dirac statistics. Let η_s = |u_s| − g. At the hole-rich face, η_s kT is the energy by which the valence band edge lies above the Fermi level. With w = W/(NkT), equation (6) becomes

w = F_{3/2}(η_s) + F_{3/2}(−η_s − 2g) − 2F_{3/2}(−g).

The last two terms together lie between −2F_{3/2}(−g) and zero, because η_s ≥ −g. Moreover F_j(η) < exp(η), since 1/(1 + exp(t − η)) < exp(η − t) in the integrand. The two terms therefore amount to less than 2exp(−g) in magnitude. Dropping them for g ≫ 1 and w ≫ exp(−g) leaves

F_{3/2}(η_s) = W/(NkT), e|φ_s| = Eg/2 + η_s kT. (10)

This is the working result for the free polar face. The bending exceeds half the gap when η_s > 0, that is, when W/(NkT) exceeds F_{3/2}(0) = 0.867. The inequality F_{3/2}(η) < exp(η) also shows that η_s > ln w, so the dilute formula (9) underestimates the bending. 

8. THE LINEAR TAIL AND ITS PERMITTIVITY

Deep in a thick crystal |u| ≪ 1, and P is close to Ps. Differentiating (1) at Ps gives

dE/dP = −a + 3bPs² = 2a.

The permittivity that governs small changes of D is therefore

ε = dD/dE = ε_b + dP/dE = ε_b + 1/(2a). (11)

It contains the ferroelectric response as well as the background. To second order, the left side of the profile equation in section 5 is εE²/2. For a non-degenerate interior, the right side is

2n_i kT(cosh u − 1) = n_i kT u² = n_i e²φ²/kT.

Equating the two gives E² = φ²/λ², with

λ = √[εkT/(2e²n_i)]. (12)

Since φ < 0 and dφ/dx > 0, the equation to solve is dφ/dx = −φ/λ, and φ decays as exp(−x/λ). The full permittivity ε enters this Debye length.

9. A SLAB THINNER THAN THE DEBYE LENGTH

A wide gap makes n_i small and λ long. The interior of a slab then keeps a residual field, and the limit used in section 5 needs a bound.

By the symmetry stated above, φ = 0 at the mid-plane x = L/2. Let the polarisation and field there be P_m and E_m. I take the solution on which φ rises from φ_s < 0 to zero, so E_m ≤ 0 and P_m ≤ Ps. As a further premise the slab is well poled, meaning P_m² ≥ 2Ps²/3.

Equation (5), applied between the face and the mid-plane, gives

W − δ = Π(u_s) − Π(0), with δ = f(P_m) − f(Ps) + ε_b E_m²/2.

Since f(P) − f(Ps) = b(P² − Ps²)²/4 and E = bP(P² − Ps²), this can be written as

δ = E_m² [1/(4bP_m²) + ε_b/2] ≤ E_m² [3/(8a) + ε_b/2]. (13)

Because δ ≥ 0, the bending in the slab is at most the thick-crystal value, which I call e|φ_∞|.

It remains to bound E_m. As P grows from zero, |E| = aP − bP³ rises until P = Ps/√3 and then falls. It equals |E_m| at a first polarisation P1 and again at P_m. Subtracting the two equations and dividing by P_m − P1 gives

P1² + P1P_m + P_m² = Ps².

Dropping P1² shows that P1/P_m ≤ Ps²/P_m² − 1 ≤ 1/2. The corresponding displacements are D1 = P1 − ε_b|E_m| and D_m = P_m − ε_b|E_m|. Subtracting the same amount from both cannot raise the ratio of the smaller to the larger, so D1/D_m ≤ 1/2 as well.

Let x1 be the position where P = P1. The charge density falls with x, so its mean over the stretch from 0 to x1 is at least its mean over the half slab:

D1/x1 ≥ D_m/(L/2), hence x1 ≤ L/4.

Between x1 and the mid-plane, |E| ≥ |E_m|. Therefore

|φ_s| ≥ |E_m|(L/2 − x1) ≥ |E_m|L/4, and |E_m| ≤ 4|φ_s|/L ≤ 4|φ_∞|/L. (14)

Equations (13) and (14) bound δ. Convexity of Π turns this into a bound on the bending itself. The chord of Π from |u_s| to |u_∞| is at least as steep as the chord from 0 to |u_∞|, so

δ/(|u_∞| − |u_s|) ≥ W/|u_∞|, or (|φ_∞| − |φ_s|)/|φ_∞| ≤ δ/W. (15)

Thus (10) can serve a slab much thinner than λ, provided δ/W is small. The bending is then counted from the face to the mid-plane.

The screening charge obeys a similar bound. From E = bP(P² − Ps²),

Ps − P_m = |E_m|/[bP_m(P_m + Ps)] < |E_m|/a,

because P_m² ≥ 2Ps²/3 makes P_m(P_m + Ps) larger than Ps². Hence

Ps − D_m < (1/a + ε_b)|E_m|. (16)

10. THE c FACE OF UNDOPED BaTiO3

Take a slab of thickness L = 1 mm at T = 300 K. For the background I use the compiled mean high-frequency dielectric constant 5.75 (listed by Jiangang He 2017, temperature not stated), applied here along c. The compiled tetragonal lattice constants at 300 K are 3.994 Å in the plane and 4.034 Å along c (listed by Wikipedia).

The remaining inputs are assumed model parameters:

Spontaneous polarisation: Ps = 0.25 C/m²
Full relative permittivity along c: ε/ε0 = 100
Band gap: Eg = 3 eV
Effective density of states of each band: N = 10¹⁹ cm⁻³

The results below belong to this model.

Well depth. Equation (11) gives a = 1/[2(ε − ε_b)] = 5.99 × 10⁸ m/F. The product a ε_b is 0.0305, which satisfies the premise a ε_b < 1. The well depth is W = aPs²/4 = 9.36 × 10⁶ J/m³.

Statistics. The ratio W/(NkT) is 226. This violates the condition for dilute carriers, so equation (10) is required.

Bending. Solving F_{3/2}(η_s) = W/(NkT) gives η_s = 14.0, or η_s kT = 0.361 eV. The bands bend by

e|φ_s| = 1.50 eV + 0.361 eV = 1.86 eV

at each face, upwards at the hole-rich face and downwards at the electron-rich one. The dilute formula (8) would give 1.64 eV. The potential difference between the two faces is 3.72 V.

Thickness. The Debye length (12) is 1.06 × 10⁴ m, far more than the slab thickness, so the bounds of section 9 are needed. Equation (14) limits the mid-plane field to 7440 V/m. Equations (13) and (15) then limit the fractional reduction of the bending to 3.9 × 10⁻⁹. By (16), the screening charge falls short of Ps by less than a fraction 5.1 × 10⁻⁵.

Screening charge. The sheet density is Ps/e = 1.56 × 10¹⁴ cm⁻², which is 0.249 carriers per surface cell. The hole density at the face is N F_{1/2}(η_s) = 3.95 × 10²⁰ cm⁻³. Since the density is highest at the face, a layer that holds the sheet density Ps/e must be at least Ps/(e p_s) = 3.95 nm thick, where p_s is this surface density. That is 9.8 lattice constants along c.

In this model, then, each c face screens its polarisation with a degenerate carrier layer, and the bands bend by half the gap plus the Fermi energy η_s kT of that layer.